**Hydrogenic image-potential series at a hard wall**

**Statement**

An electron in vacuum stands at distance z > 0 from the plane surface of a dielectric with relative permittivity ε > 1. Let

β = (ε − 1)/(ε + 1).

The electron has the image potential energy

V(z) = −β e²/(16π ε₀ z), (1)

measured from the vacuum level E_vac. If the wave function vanishes at the surface, ψ(0) = 0, the motion normal to the surface has the bound levels

E_n = E_vac − (Ry/16) β²/n², n = 1, 2, 3, …, (2)

where Ry = ℏ²/(2m a₀²) = 13.6 eV is the Rydberg energy for infinite nuclear mass, so that Ry/16 = 0.850 eV. The mean distance of the electron from the surface in level n is

⟨z⟩_n = 6 n² a₀/β, (3)

with the Bohr radius a₀ = 4π ε₀ ℏ²/(m e²) = 0.529 Å.

**Premises and conventions**

SI units are used. The elementary charge e is positive, the electron has charge −e, and m is the free-electron mass.

(a) The dielectric fills the half-space z < 0. It is linear, homogeneous and isotropic, carries no free charge, and ends at the plane z = 0. The half-space z > 0 is vacuum.

(b) The polarisation follows the electron as in electrostatics, with the static permittivity ε. Equation (1) then serves as the potential energy in a one-electron Schrödinger equation.

(c) The surface is an impenetrable wall: the wave function is zero for z ≤ 0 and continuous at z = 0. The wall and the dielectric boundary coincide.

(d) E_vac is the energy of an electron at rest at z → ∞. Bound states are normalisable states of the normal motion with energy below E_vac.

**Proof, part 1: the image potential**

Place a point charge q on the z axis at z = d > 0. Let ρ be the distance from this axis, and define

R₁ = √(ρ² + (z − d)²), R₂ = √(ρ² + (z + d)²).

Try the electrostatic potentials

Φ = (q/R₁ + q′/R₂)/(4π ε₀) for z > 0,
Φ = (q″/R₁)/(4π ε₀) for z < 0.

The first has the true charge q as its sole source in the vacuum, since R₂ vanishes at z = −d, outside that region. The second has no source in the dielectric, since R₁ vanishes at z = d. Both vanish at infinity. It remains to satisfy the two conditions at z = 0, where R₁ = R₂ = R.

Continuity of Φ gives

q + q′ = q″.

At z = 0 the derivatives are ∂(1/R₁)/∂z = d/R³ and ∂(1/R₂)/∂z = −d/R³. Continuity of the normal displacement, with permittivity ε₀ above and ε ε₀ below, therefore gives

q − q′ = ε q″.

Adding the two conditions yields q″ = 2q/(ε + 1), and the first then yields

q′ = q″ − q = −q (ε − 1)/(ε + 1) = −β q.

By the uniqueness theorem of electrostatics, this is the potential of the problem.

The force on the charge comes from the image term, which acts in the vacuum like a charge −βq at distance 2d. For q = −e at d = z the force component along z is

F(z) = −β e²/(4π ε₀ (2z)²) = −β e²/(16π ε₀ z²).

It points towards the surface because β > 0. With V(∞) = 0 the potential energy is

V(z) = ∫ from z to ∞ of F(z′) dz′ = −(β e²/(16π ε₀)) ∫ from z to ∞ of dz′/z′² = −β e²/(16π ε₀ z).

This proves (1). The energy is half the Coulomb energy of two independent charges −e and +βe at distance 2z, because the image moves with the electron while the force is integrated.

**Proof, part 2: reduction to one dimension**

The potential does not depend on the coordinates x and y parallel to the surface. The Schrödinger equation therefore has product solutions exp(i k_x x + i k_y y) ψ(z), with total energy

E = E_n + ℏ²(k_x² + k_y²)/(2m).

Each level E_n is thus the bottom of a parabolic band of motion along the surface. The factor ψ obeys, for z > 0,

−(ℏ²/2m) ψ″ − (β e²/(16π ε₀ z)) ψ = (E_n − E_vac) ψ, ψ(0) = 0.

For a bound state define κ > 0 by

E_n − E_vac = −ℏ²κ²/(2m).

Multiply the equation by −2m/ℏ². The coefficient of ψ/z becomes

(2m/ℏ²) · β e²/(16π ε₀) = (β/2) · m e²/(4π ε₀ ℏ²) = β/(2a₀).

With the length

a = 4a₀/β (4)

this coefficient is 2/a, and the equation reads

ψ″ = (κ² − 2/(a z)) ψ. (5)

Equation (5) has the form of the radial equation of a hydrogen-like atom with zero angular momentum, nuclear charge number β/4 and Bohr radius a. The wall condition ψ(0) = 0 takes the place of the condition on the radial function at the nucleus.

**Proof, part 3: quantisation**

Introduce s = 2κz and ν = 1/(κa). Since d²/dz² = 4κ² d²/ds², division of (5) by 4κ² gives

d²ψ/ds² + (ν/s − 1/4) ψ = 0. (6)

The point s = 0 is a regular singular point. Inserting s^r and keeping the lowest power gives r(r − 1) = 0, so the exponents are 1 and 0. By Frobenius' theorem one solution starts as s, and a second, independent one tends to 1 as s → 0; a possible logarithm in the second is multiplied by the first and vanishes there. The wall condition removes the second solution.

For the remaining solution write ψ = s exp(−s/2) f(s). Differentiating twice,

d²ψ/ds² = exp(−s/2) [s f″ + (2 − s) f′ + (s/4 − 1) f],

where primes on f denote derivatives with respect to s. Substitution into (6) cancels the terms ±s f/4 and leaves

s f″ + (2 − s) f′ + (ν − 1) f = 0. (7)

Insert the power series f = Σ c_k s^k with k = 0, 1, 2, … and c₀ = 1. The coefficient of s^k gives

(k + 1)(k + 2) c_(k+1) = (k + 1 − ν) c_k. (8)

This is the series of Kummer's function, f(s) = M(1 − ν, 2, s).

Suppose first that ν is not a positive integer. Then the series does not terminate, and the known asymptotic form of Kummer's function for s → +∞ is

M(1 − ν, 2, s) ≈ exp(s) s^(−1−ν)/Γ(1 − ν).

Hence ψ ≈ exp(s/2) s^(−ν)/Γ(1 − ν), which grows without bound and cannot be normalised.

Suppose now that ν = n with n = 1, 2, 3, …. Equation (8) then gives c_n = 0, and all later coefficients vanish. The function f is a polynomial of degree n − 1, and ψ decays as a polynomial times exp(−s/2). It is normalisable.

The bound states are therefore those with ν = n, that is,

κ_n = 1/(n a) = β/(4 n a₀). (9)

The energies follow at once:

E_n − E_vac = −ℏ²κ_n²/(2m) = −(ℏ²/(2m a₀²)) β²/(16 n²) = −(Ry/16) β²/n².

This proves (2). For each n the wall condition leaves one solution up to a factor, so the normal motion has one state per level.

**Proof, part 4: the wave functions**

The polynomial solution of (7) is proportional to the associated Laguerre polynomial L_(n−1)^(1)(s), written L_k below with k = n − 1. These polynomials obey the orthogonality relation

∫ from 0 to ∞ of s exp(−s) L_j L_k ds = (k + 1) δ_jk

and the recurrence

s L_k = (2k + 2) L_k − (k + 1)(L_(k+1) + L_(k−1)), with L_(−1) = 0.

Multiply the recurrence by s exp(−s) L_k and integrate. The terms with neighbouring indices drop out, and

∫ from 0 to ∞ of s² exp(−s) L_k² ds = 2(k + 1)² = 2n².

Let ψ_n = C s exp(−s/2) L_(n−1)^(1)(s). Since dz = (n a/2) ds, the normalisation integral is C² (n a/2)(2n²) = C² n³ a. Setting it to 1 and choosing C > 0 gives C = n^(−3/2) a^(−1/2). With s = 2z/(n a),

ψ_n(z) = 2 n^(−5/2) a^(−3/2) z exp(−z/(n a)) L_(n−1)^(1)(2z/(n a)). (10)

The first two functions are

ψ₁(z) = 2 a^(−3/2) z exp(−z/a),
ψ₂(z) = 2^(−1/2) a^(−3/2) z (1 − z/(2a)) exp(−z/(2a)).

**Proof, part 5: the mean distance**

Let ψ be the real, normalised function of level n, and write κ for κ_n. All integrals below run from 0 to ∞. By (10), ψ is proportional to z near the wall and decays exponentially at large z, so the boundary terms in the following integrations by parts vanish.

First multiply (5) by z²ψ′ and integrate. The left side is

∫ z² ψ′ψ″ dz = (1/2) ∫ z² (ψ′²)′ dz = −∫ z ψ′² dz.

The right side is

∫ (κ²z² − 2z/a) ψψ′ dz = −(1/2) ∫ (2κ²z − 2/a) ψ² dz = −κ²⟨z⟩ + 1/a.

Therefore

∫ z ψ′² dz = κ²⟨z⟩ − 1/a. (11)

Next multiply (5) by zψ and integrate. The left side is

∫ z ψψ″ dz = −∫ ψψ′ dz − ∫ z ψ′² dz = −∫ z ψ′² dz,

because ∫ ψψ′ dz is half the difference of ψ² between infinity and the wall, which is zero. The right side is κ²⟨z⟩ − 2/a. Therefore

∫ z ψ′² dz = 2/a − κ²⟨z⟩. (12)

Equating (11) and (12) gives 2κ²⟨z⟩ = 3/a. With κ = 1/(n a) and a = 4a₀/β,

⟨z⟩_n = 3/(2κ²a) = (3/2) n² a = 6 n² a₀/β.

This proves (3).

**Consequences**

The series has infinitely many levels, and they accumulate at E_vac as n → ∞. The binding energy falls as 1/n² while the mean distance grows as n², so their product is the same for every level:

(E_vac − E_n) ⟨z⟩_n = (3/8) β Ry a₀.

In the limit ε → ∞ the factor β tends to 1. A finite ε > 1 gives 0 < β < 1. Compared with that limit, it reduces each binding energy by the factor β² and enlarges each mean distance by the factor 1/β.

In the lowest level the probability density is proportional to z² exp(−2z/a). Its derivative vanishes for z > 0 at z = a, which is therefore the most probable distance. The mean distance is 3/2 times as large.

**Numerical illustration: a hard-wall model of Si(100)**

Take a plane Si(100) surface under premises (a) to (d). The compiled static dielectric constant of silicon is ε = 11.7 at 300 K (Ioffe Institute). The hard wall is an assumption of the model, so the levels below are those of the model. The orientation of the crystal face does not appear in V.

The image factor is

β = (11.7 − 1)/(11.7 + 1) = 0.8425, and β² = 0.7098.

The length (4) is a = 4a₀/β = 2.51 Å. Equations (2) and (3) give

n = 1: E_vac − E₁ = 0.604 eV, ⟨z⟩₁ = 3.77 Å
n = 2: E_vac − E₂ = 0.151 eV, ⟨z⟩₂ = 15.1 Å
n = 3: E_vac − E₃ = 0.0671 eV, ⟨z⟩₃ = 33.9 Å

The two lowest levels are separated by E₂ − E₁ = 0.453 eV.